# Measuring the loss of regular motion in diamagnetic hydrogen: test program

```python
"""Regular fraction of the diamagnetic Kepler problem (hydrogen in a magnetic
field, L_z = 0) as a function of the scaled energy eps = E * gamma**(-2/3).
Result under test: the fraction is near one at eps = -0.5 and is small near
-0.127, where the orbit perpendicular to the field loses linear stability.
mu, nu     : semiparabolic coordinates, rho = mu*nu, z = (mu^2 - nu^2)/2
tau        : regularized time, dt = (mu^2 + nu^2) dtau
h          : regularized Hamiltonian, equal to 2 on the energy shell
section    : nu = 0 with p_nu > 0, plotted in the plane (mu, p_mu)
growth     : log of the stretching of a deviation vector; growth/time is the
             finite-time Lyapunov exponent
"""
import numpy as np
import sympy as sp
from scipy.constants import physical_constants as constants
from scipy.integrate import solve_ivp
from scipy.optimize import brentq

# ---- regularized Hamiltonian, derived from the physical one ----
m, n, pm, pn, en = sp.symbols("m n pm pn en", real=True)
s = m**2 + n**2
p_rho, p_z = (n*pm + m*pn)/s, (m*pm - n*pn)/s
physical = (p_rho**2 + p_z**2)/2 - 2/s + (m*n)**2/8
regular_h = sp.cancel(sp.together(s*(physical - en) + 2))
claimed_h = (pm**2 + pn**2)/2 - en*s + m**2*n**2*s/8
assert sp.simplify(regular_h - claimed_h) == 0
flow = sp.lambdify((m, n, pm, pn, en),
                   [sp.diff(regular_h, pm), sp.diff(regular_h, pn),
                    -sp.diff(regular_h, m), -sp.diff(regular_h, n)], "math")


def reference(eps, start, duration):
    """Adaptive integration; returns final state and upward section points."""
    def upward(t, y):
        return y[1]
    upward.direction = 1
    sol = solve_ivp(lambda t, y: flow(*y, eps), (0, duration), start,
                    method="DOP853", rtol=1e-12, atol=1e-13, events=upward)
    times, states = sol.t_events[0], sol.y_events[0]
    points = [y[[0, 2]] for t, y in zip(times, states) if t > 1e-6]
    return sol.y[:, -1], np.array(points)


# ---- fourth-order symplectic map with its tangent map ----
weight = 1/(4 - 4**(1/3))
KICKS = np.array([weight, weight, 1 - 4*weight, weight, weight])
DRIFTS = np.append(KICKS, 0)/2 + np.append(0, KICKS)/2


def propagate(eps, mu, p_mu, p_nu, duration, step):
    """Follow many orbits from the section; all inputs are equal-length arrays."""
    q, p = np.array([mu, 0*mu]), np.array([p_mu, p_nu])
    dq, dp = np.full_like(q, 0.5), np.full_like(p, 0.5)
    size = len(mu)
    growth, clock = np.zeros(size), np.zeros(size)
    count, last = np.zeros(size), np.zeros(size)
    who, where_mu, where_p = [], [], []
    base = -2*eps
    drifts, kicks = DRIFTS*step, KICKS*step
    steps = int(round(duration/step))
    for k in range(steps):
        nu_before = q[1].copy()
        for drift, kick in zip(drifts[:-1], kicks):
            q += drift*p
            dq += drift*dp
            sq = q*q
            other = sq[::-1]
            stiff = base + other*(0.5*sq + 0.25*other)
            mixed = q[0]*q[1]*(sq[0] + sq[1])
            dp -= kick*((stiff + sq[0]*sq[1])*dq + mixed*dq[::-1])
            p -= kick*stiff*q
        q += drifts[-1]*p
        dq += drifts[-1]*dp
        clock += step*(q[0]**2 + q[1]**2)
        up = np.nonzero((nu_before < 0) & (q[1] >= 0))[0]
        if up.size:
            # Taylor step back to nu = 0
            back = q[1, up]/p[1, up]
            count[up] += 1
            last[up] = (k + 1)*step - back
            who.append(up)
            where_mu.append(q[0, up] - back*p[0, up]
                            - 0.5*back**2*base[up]*q[0, up])
            where_p.append(p[0, up] + back*base[up]*q[0, up])
        if k % 50 == 49 or k == steps - 1:
            norm = np.sqrt((dq**2 + dp**2).sum(axis=0))
            growth += np.log(norm)
            dq /= norm
            dp /= norm
    sq = q*q
    total = sq[0] + sq[1]
    h = 0.5*(p**2).sum(axis=0) - eps*total + sq[0]*sq[1]*total/8
    return dict(growth=growth, error=np.abs(h - 2).max(), count=count,
                return_time=last/np.maximum(count, 1)*clock/duration,
                who=np.concatenate(who), mu=np.concatenate(where_mu),
                p=np.concatenate(where_p))


# ---- regularized and scaled motion against Newton's law in atomic units ----
field = 6.0
gamma = field/constants["atomic unit of mag. flux density"][0]
eps0, mu0, pmu0 = -0.3, 1.5, 0.5
pnu0 = np.sqrt(4 - pmu0**2 + 2*eps0*mu0**2)
with_clock = solve_ivp(
    lambda t, y: flow(*y[:4], eps0) + [y[0]**2 + y[1]**2], (0, 4),
    [mu0, 0, pmu0, pnu0, 0], method="DOP853", rtol=1e-12, atol=1e-13).y[:, -1]
length, speed = gamma**(-2/3), gamma**(1/3)


def newton(t, y):
    r3 = (y[0]**2 + y[1]**2)**1.5
    return [y[2], y[3], -y[0]/r3 - gamma**2*y[0]/4, -y[1]/r3]


end = solve_ivp(newton, (0, with_clock[4]/gamma),
                [0, length*mu0**2/2, speed*pnu0/mu0, speed*pmu0/mu0],
                method="DOP853", rtol=1e-12, atol=1e-14).y[:, -1]
expected = np.array([with_clock[0]*with_clock[1],
                     (with_clock[0]**2 - with_clock[1]**2)/2])
newton_error = np.abs(end[:2]/length - expected).max()
assert newton_error < 1e-6

# ---- tangent map and section points against real neighbouring orbits ----
eps1, mu1, pmu1 = -0.1, 1.0, 0.7
pnu1 = np.sqrt(4 - pmu1**2 + 2*eps1*mu1**2)
trial = propagate(np.array([eps1]), np.array([mu1]), np.array([pmu1]),
                  np.array([pnu1]), 15.0, 0.005)
start = np.array([mu1, 0, pmu1, pnu1])
final, exact_points = reference(eps1, start, 15.0)
shifted, _ = reference(eps1, start + 1e-7*0.5, 15.0)
real_growth = np.log(np.linalg.norm(shifted - final)/1e-7)
assert abs(real_growth - trial["growth"][0]) < 0.01
map_points = np.column_stack([trial["mu"], trial["p"]])
assert len(map_points) == len(exact_points) > 1
section_error = np.abs(map_points - exact_points).max()
assert section_error < 1e-3


# ---- linear stability of the two straight-line orbits ----
def perpendicular_trace(eps):
    def slope(t, y):
        stiff = -2*eps - y[0]**4/16
        return [y[1], 2*eps*y[0] - 3*y[0]**5/16,
                y[3], -stiff*y[2], y[5], -stiff*y[4]]

    def half_period(t, y):
        return y[0]
    half_period.direction, half_period.terminal = -1, True
    y = solve_ivp(slope, (0, 50), [0, 2, 1, 0, 0, 1], method="DOP853",
                  rtol=1e-11, atol=1e-12, events=half_period).y[:, -1]
    return y[2] + y[5]


def parallel_trace(eps, steps=1000):
    eps = np.atleast_1d(eps)
    strength = 1/(2*(-eps)**3)
    y = np.zeros((2, 2, len(eps)))
    y[0, 0] = y[1, 1] = 1
    d = np.pi/steps

    def slope(phase, y):
        return np.array([y[1], -(1 + strength*np.sin(phase)**4)*y[0]])
    for k in range(steps):
        a = slope(k*d, y)
        b = slope((k + 0.5)*d, y + d/2*a)
        c = slope((k + 0.5)*d, y + d/2*b)
        e = slope((k + 1)*d, y + d*c)
        y = y + d/6*(a + 2*b + 2*c + e)
    return y[0, 0] + y[1, 1]


def first_return(eps, mu, p_mu):
    p_nu = np.sqrt(4 - p_mu**2 + 2*eps*mu**2)
    longest = 2*np.pi/np.sqrt(-2*eps)
    return reference(eps, [mu, 0, p_mu, p_nu], 1.01*longest)[1][0]


shift, centre = 1e-4, np.sqrt(2)
full_trace = ((first_return(-0.2, shift, centre)
               - first_return(-0.2, -shift, centre))[0]
              + (first_return(-0.2, 0, centre + shift)
                 - first_return(-0.2, 0, centre - shift))[1])/(2*shift)
assert abs(full_trace - (perpendicular_trace(-0.2)**2 - 2)) < 1e-4

half = np.pi/np.sqrt(0.6)
direct = (reference(-0.3, [0, 1e-5, 2, 0], half)[0][1]
          + reference(-0.3, [0, 0, 2, 1e-5], half)[0][3])/1e-5
assert abs(direct - parallel_trace(-0.3)[0]) < 1e-3

eps_perp = brentq(lambda e: perpendicular_trace(e) - 2, -0.2, -0.1, xtol=1e-9)
assert abs(eps_perp + 0.127) < 1e-3
grid = np.linspace(-0.5, -0.1, 2001)
traces = parallel_trace(grid)
first = np.argmax(np.abs(traces) > 2)
t0, t1 = abs(traces[first - 1]), abs(traces[first])
eps_par = grid[first - 1] + (grid[1] - grid[0])*(2 - t0)/(t1 - t0)
above = grid > eps_perp
stable_share = np.mean(np.abs(traces[above]) < 2)
assert 0 < stable_share < 1
eps_window = grid[above][np.argmin(np.abs(traces[above] + 0.5))]
eps_gap = grid[above][np.argmax(np.abs(traces[above]))]

# ---- ensemble: even cover of one section quadrant at each energy ----
energies = np.array([-0.6, -0.5, -0.45, -0.4, -0.35, -0.3,
                     -0.25, -0.2, -0.16, -0.13, -0.11])
per_energy, duration, step, cut = 160, 800.0, 0.06, 14.0
index = np.arange(per_energy)
u = (index + 0.5)/per_energy
angle = np.pi/2*((index*(np.sqrt(5) - 1)/2 + 0.5) % 1)
eps = np.repeat(energies, per_energy)
mu = np.concatenate([np.sqrt(-2/e)*np.sqrt(u)*np.sin(angle) for e in energies])
p_mu = np.tile(2*np.sqrt(u)*np.cos(angle), len(energies))
p_nu = np.tile(2*np.sqrt(1 - u), len(energies))

# probes beside the perpendicular orbit, then beside the parallel orbit
offsets = np.array([0.01, 0.05, 0.1, 0.2, 0.4])
probe_eps = np.concatenate([[-0.14, -0.115], np.full(5, eps_window), [eps_gap]])
probe_mu = np.array([0.01, 0.01] + [0.0]*6)
probe_pnu = np.concatenate([np.zeros(2), offsets, [0.01]])
probe_pmu = np.sqrt(4 - probe_pnu**2)
probe_pmu[:2] = centre
probe_pnu[:2] = np.sqrt(2 + 2*probe_eps[:2]*probe_mu[:2]**2)
run = propagate(np.append(eps, probe_eps), np.append(mu, probe_mu),
                np.append(p_mu, probe_pmu), np.append(p_nu, probe_pnu),
                duration, step)
assert run["error"] < 5e-3
probe_growth = run["growth"][-8:]
assert probe_growth[0] < cut < probe_growth[1]
assert probe_growth[2] < cut < probe_growth[7]

shape = (len(energies), per_energy)
growth = run["growth"][:-8].reshape(shape)
times = run["return_time"][:-8].reshape(shape)
regular = growth < cut
area_fraction = regular.mean(axis=1)
volume_fraction = (regular*times).sum(axis=1)/times.sum(axis=1)
low_cut, high_cut = (growth < 11).mean(axis=1), (growth < 20).mean(axis=1)
exponent = [g[~r].mean()/duration if (~r).any() else 0.0
            for g, r in zip(growth, regular)]
assert area_fraction[0] > 0.95 and area_fraction[1] > 0.9
assert area_fraction[-1] < 0.05

# ---- section area times return time against the energy-shell volume ----
theta = (np.arange(4000) + 0.5)*2*np.pi/4000
volume_errors = []
for e, t in zip(energies, times):
    low, high = np.zeros_like(theta), np.full_like(theta, -2/e)
    for _ in range(55):
        mid = (low + high)/2
        inside = -e*mid + mid**3*np.sin(2*theta)**2/32 < 2
        low, high = np.where(inside, mid, low), np.where(inside, high, mid)
    shell = 2*np.pi*np.mean(low**2/4)*2*np.pi
    volume_errors.append(2*np.pi*np.sqrt(-2/e)*t.mean()/shell - 1)
# finite sample and finite observation time limit this comparison
assert np.abs(volume_errors).max() < 0.05

# ---- geometry of the section at eps = -0.3: curves against filled areas ----
row = int(np.argmin(np.abs(energies + 0.3)))
chosen = (run["who"] >= row*per_energy) & (run["who"] < (row + 1)*per_energy)
orbit = run["who"][chosen] - row*per_energy
cell_mu = np.floor((run["mu"][chosen]/np.sqrt(2/0.3) + 1)*12).astype(int)
cell_p = np.floor((run["p"][chosen]/2 + 1)*12).astype(int)
visited = np.unique(np.column_stack([orbit, cell_mu, cell_p]), axis=0)
cells = np.bincount(visited[:, 0], minlength=per_energy)
cells_regular = np.median(cells[regular[row]])
cells_chaotic = np.median(cells[~regular[row]])
assert cells_chaotic > 1.3*cells_regular

# ---- output ----
print(f"field = {field:.1f} T, gamma = {gamma:.5e}")
print(f"Newton check, largest position error = {newton_error:.1e} (scaled)")
print(f"test orbit: eps {eps1}, mu {mu1}, p_mu {pmu1}, p_nu {pnu1:.5f}")
for k, point in enumerate(map_points[:3], 1):
    print(f"  return {k}: mu = {point[0]:.4f}, p_mu = {point[1]:.4f}")
print(f"  largest section error = {section_error:.1e}")
print(f"  growth at tau=15: tangent {trial['growth'][0]:.4f},"
      f" two orbits {real_growth:.4f}")
print(f"ensemble: {per_energy} orbits per energy, tau = {duration:.0f},"
      f" step = {step}")
print(f"regular if growth < {cut:.0f}; largest |h-2| at end = {run['error']:.1e}")
print("eps    area  volume  cut11  cut20  mean chaotic exponent (1/tau)")
for k, e in enumerate(energies):
    print(f"{e:5.2f}  {area_fraction[k]:.3f}  {volume_fraction[k]:.3f}"
          f"   {low_cut[k]:.3f}  {high_cut[k]:.3f}  {exponent[k]:.4f}")
print(f"largest shell-volume mismatch = {100*np.abs(volume_errors).max():.2f} %")
print(f"eps=-0.3, median returns per orbit ="
      f" {np.median(run['count'][row*per_energy:(row + 1)*per_energy]):.0f}")
print(f"  median cells (24x24 grid): regular {cells_regular:.0f},"
      f" chaotic {cells_chaotic:.0f}")
print(f"perpendicular orbit loses stability at eps = {eps_perp:.6f}")
for k in range(2):
    print(f"  beside it at eps {probe_eps[k]:.3f}: growth {probe_growth[k]:.2f}")
print(f"parallel orbit first loses stability at eps = {eps_par:.4f}")
print(f"parallel orbit stable for {100*stable_share:.1f} % of energies"
      f" from {eps_perp:.3f} to -0.1")
print(f"stable window probe: eps = {eps_window:.4f},"
      f" trace = {parallel_trace(eps_window)[0]:.3f}")
for offset, g in zip(offsets, probe_growth[2:7]):
    print(f"  p_nu = {offset:.2f}: growth {g:.2f},"
          f" outer area share {100*offset**2/4:.4f} %")
print(f"unstable probe: eps = {eps_gap:.4f},"
      f" trace = {parallel_trace(eps_gap)[0]:.3f}, growth {probe_growth[7]:.2f}")
to_wavenumber = constants["hartree-inverse meter relationship"][0]/100
for label, e in (("eps=-0.5", -0.5), ("perpendicular limit", eps_perp)):
    hartree = e*gamma**(2/3)
    print(f"{label}: E = {hartree:.4e} hartree = {hartree*to_wavenumber:.2f} cm^-1")
print("all good")
```

Printed output:

```
field = 6.0 T, gamma = 2.55263e-05
Newton check, largest position error = 2.8e-11 (scaled)
test orbit: eps -0.1, mu 1.0, p_mu 0.7, p_nu 1.81934
  return 1: mu = -2.8328, p_mu = -0.3388
  return 2: mu = -0.9309, p_mu = 1.8129
  return 3: mu = -2.2957, p_mu = -1.2726
  largest section error = 4.0e-06
  growth at tau=15: tangent 7.5134, two orbits 7.5133
ensemble: 160 orbits per energy, tau = 800, step = 0.06
regular if growth < 14; largest |h-2| at end = 4.2e-05
eps    area  volume  cut11  cut20  mean chaotic exponent (1/tau)
-0.60  0.994  0.993   0.994  0.994  0.0341
-0.50  0.919  0.911   0.919  0.925  0.0475
-0.45  0.738  0.713   0.731  0.775  0.0678
-0.40  0.525  0.491   0.506  0.562  0.0940
-0.35  0.350  0.282   0.344  0.350  0.1514
-0.30  0.150  0.123   0.150  0.156  0.1923
-0.25  0.156  0.105   0.156  0.156  0.2707
-0.20  0.100  0.062   0.100  0.100  0.3391
-0.16  0.050  0.030   0.050  0.050  0.3979
-0.13  0.006  0.005   0.006  0.006  0.4446
-0.11  0.000  0.000   0.000  0.000  0.4827
largest shell-volume mismatch = 1.18 %
eps=-0.3, median returns per orbit = 156
  median cells (24x24 grid): regular 14, chaotic 118
perpendicular orbit loses stability at eps = -0.127269
  beside it at eps -0.140: growth 6.37
  beside it at eps -0.115: growth 371.07
parallel orbit first loses stability at eps = -0.3913
parallel orbit stable for 37.2 % of energies from -0.127 to -0.1
stable window probe: eps = -0.1046, trace = -0.551
  p_nu = 0.01: growth 4.45, outer area share 0.0025 %
  p_nu = 0.05: growth 421.63, outer area share 0.0625 %
  p_nu = 0.10: growth 404.52, outer area share 0.2500 %
  p_nu = 0.20: growth 398.84, outer area share 1.0000 %
  p_nu = 0.40: growth 377.57, outer area share 4.0000 %
unstable probe: eps = -0.1016, trace = -3.367, growth 400.10
eps=-0.5: E = -4.3347e-04 hartree = -95.14 cm^-1
perpendicular limit: E = -1.1033e-04 hartree = -24.22 cm^-1
all good
```
